# Faraday rotation by a free-standing film with quantised Hall conductance: verification in Python

```python
# RESULT UNDER TEST: a free-standing film, thin against the wavelength, with
# sheet conductivities sigma_xx = 0 and sigma_xy = e^2/h, turns the linear
# polarisation of normally incident light by arctan(alpha).
# Symbols: Z0 vacuum impedance, alpha fine-structure constant, k = omega/c,
# d thickness, eps relative permittivity, g = Z0*sigma_xy, l = Z0*sigma_xx.
# Time factor exp(-i omega t); K_x = sigma_xx E_x + sigma_xy E_y,
# K_y = -sigma_xy E_x + sigma_xx E_y; positive angles turn x towards y.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

e, h, hbar, c = const.e, const.h, const.hbar, const.c
alpha = const.fine_structure
Z0 = 1 / (const.epsilon_0 * c)
quantum = e**2 / h
g1 = Z0 * quantum
assert abs(g1 / (2 * alpha) - 1) < 1e-8


def layer(kd, eps, g, l=0.0):
    """Maxwell transfer matrix for (Ex, Ey, Z0*Hx, Z0*Hy) through a slab
    whose current is spread evenly over its thickness; kd=0 is a sheet."""
    generator = np.array([
        [0, 0, 0, 1j * kd],
        [0, 0, -1j * kd, 0],
        [-g, l - 1j * kd * eps, 0, 0],
        [-l + 1j * kd * eps, -g, 0, 0]], dtype=complex)
    return expm(generator)


def scatter(matrix, direction=0.0, n_out=1.0):
    """Transmitted and reflected fields for unit linear input."""
    incoming = np.array([[1, 0], [0, 1], [0, -1], [1, 0]], dtype=complex)
    backward = np.array([[1, 0], [0, 1], [0, 1], [-1, 0]], dtype=complex)
    outgoing = np.array([[1, 0], [0, 1], [0, -n_out], [n_out, 0]],
                        dtype=complex)
    e_in = np.array([np.cos(direction), np.sin(direction)])
    system = np.hstack([outgoing, -matrix @ backward])
    fields = np.linalg.solve(system, matrix @ incoming @ e_in)
    return fields[:2], fields[2:]


def ellipse(field):
    """Angle of the major axis and ellipticity angle, in radians."""
    ex, ey = field
    cross = np.conj(ex) * ey
    power = abs(ex)**2 + abs(ey)**2
    axis = 0.5 * np.arctan2(2 * cross.real, abs(ex)**2 - abs(ey)**2)
    return axis, 0.5 * np.arcsin(2 * cross.imag / power)


# Finite slab, for one and for many conductance quanta
for number in (1, 50, -50):
    for direction in (0.0, 0.7):
        sent, _ = scatter(layer(1e-6, 10.0, number * g1), direction)
        axis, ellipticity = ellipse(sent)
        assert abs(axis - direction - np.arctan(number * alpha)) < 1e-8
        assert abs(ellipticity) < 1e-5
assert abs(np.arctan(50 * alpha) - 50 * alpha) > 1e-2

# Powers, reflected polarisation and circular amplitudes
sent, back = scatter(layer(1e-6, 1.0, g1))
T_num, R_num = np.sum(abs(sent)**2), np.sum(abs(back)**2)
theta = np.arctan(alpha)
assert abs(T_num - 1 / (1 + alpha**2)) < 1e-9
assert abs(R_num - alpha**2 / (1 + alpha**2)) < 1e-9
assert abs(T_num + R_num - 1) < 1e-12
assert abs(ellipse(back)[0] - (theta - np.pi / 2)) < 1e-6
circ_a, circ_b = sent[0] + 1j * sent[1], sent[0] - 1j * sent[1]
assert abs(abs(circ_a) - abs(circ_b)) < 1e-7
assert abs(np.angle(circ_a / circ_b) - 2 * theta) < 1e-7


def dirac_response(w, helicity):
    """Kubo sigma_xx, sigma_xy in e^2/h of one gapped Dirac surface at zero
    temperature; energies in units of half the gap, w = photon energy."""
    sx = np.array([[0, 1], [1, 0]], dtype=complex)
    sy = np.array([[0, -1j], [1j, 0]])
    sz = np.diag([1.0, -1.0])
    nodes, weights = np.polynomial.legendre.leggauss(80)
    total = np.zeros(2, dtype=complex)
    for node, weight in zip(nodes, weights):
        phi = np.pi / 4 * (node + 1)
        x = np.tan(phi)
        measure = weight * np.pi / 4 * x / np.cos(phi)**2 * 2 * np.pi / 8
        for angle in np.arange(8) * np.pi / 4:
            ham = helicity * x * (np.cos(angle) * sx + np.sin(angle) * sy)
            energy, states = np.linalg.eigh(ham - sz)
            low, high = states[:, 0], states[:, 1]
            split = energy[1] - energy[0]
            vx_lh = helicity * (low.conj() @ sx @ high)
            for j, spin in enumerate((sx, sy)):
                pair = vx_lh * helicity * (high.conj() @ spin @ low)
                total[j] += measure * 1j / split * (
                    pair / (w - split) + np.conj(pair) / (w + split))
    return total / (2 * np.pi)


# Rough model parameters: magnetic topological-insulator film regime
d, freq, eps = 8e-9, 0.5e12, 100.0
gap_eV, velocity, temperature = 0.030, 4e5, 0.1
field, residual, shortfall, n_sub = 1e3, 0.01, 0.01, 3.5
omega = 2 * np.pi * freq
kd = omega * d / c
photon_eV = hbar * omega / e
ratio = photon_eV / gap_eV

static = dirac_response(0.0, 1)[1].real
assert abs(static - 0.5) < 1e-6
surfaces = dirac_response(2 * ratio, 1) + dirac_response(2 * ratio, -1)
hall = surfaces[1].real
assert abs(hall - np.arctanh(ratio) / ratio) < 1e-6
assert abs(surfaces[0].real) < 1e-6
reactive = surfaces[0].imag
assert abs(reactive / (-2 * ratio / 3) - 1) < 0.01


def film(hall_q, long_q, thickness_phase, permittivity):
    """Two equal conducting faces on a dielectric slab."""
    face = layer(0.0, 1.0, g1 * hall_q / 2, g1 * long_q / 2)
    return face @ layer(thickness_phase, permittivity, 0.0) @ face


def angle_of(matrix, n_out=1.0):
    return ellipse(scatter(matrix, 0.0, n_out)[0])


ideal = angle_of(film(1, 0, 0, 1))[0]
assert abs(ideal - theta) < 1e-10
delta = kd * (eps - 1) / 2
axis_d, ell_d = angle_of(film(1, 0, kd, eps))
change_d = axis_d / ideal - 1
assert abs(change_d / (-delta**2) - 1) < 0.1
assert abs(ell_d / (alpha * delta) - 1) < 0.02
change_l = angle_of(film(1, residual, 0, 1))[0] / ideal - 1
assert abs(change_l / (-alpha * residual) - 1) < 0.01
change_f = angle_of(film(hall, 0, 0, 1))[0] / ideal - 1
assert abs(change_f / (ratio**2 / 3) - 1) < 0.02
change_h = angle_of(film(1 - shortfall, 0, 0, 1))[0] / ideal - 1
assert abs(change_h / (-shortfall) - 1) < 0.01
theta_sub = angle_of(film(1, 0, 0, 1), n_sub)[0]
assert abs(theta_sub - np.arctan(2 * alpha / (1 + n_sub))) < 1e-10
axis_all, ell_all = angle_of(
    film(hall - shortfall, residual + 1j * reactive, kd, eps))
drive = (e * field * velocity / (omega * gap_eV * e / 2))**2
thermal = gap_eV * e / 2 / (const.k * temperature)

print(f"vacuum impedance Z0 = {Z0:.4f} ohm")
print(f"e^2/h = {quantum * 1e6:.4f} microsiemens")
print(f"Z0 e^2/h = {g1:.8f} (dimensionless)")
print(f"alpha = {alpha:.9f} (dimensionless)")
print(f"Faraday angle arctan(alpha) = {theta * 1e3:.5f} mrad")
print(f"Faraday angle = {np.degrees(theta):.5f} degree")
print(f"alpha - arctan(alpha) = {(alpha - theta) * 1e9:.1f} nrad")
print(f"finite-slab Faraday angle = {ellipse(sent)[0] * 1e3:.5f} mrad")
print(f"transmitted power fraction T = {T_num:.8f}")
print(f"reflected power fraction R = {R_num:.4e}")
print(f"50 quanta: 50 alpha = {50 * alpha * 1e3:.2f} mrad")
print(f"50 quanta: angle = {np.arctan(50 * alpha) * 1e3:.2f} mrad")
print("-- example inputs (rough model values) --")
print(f"thickness = {d * 1e9:.1f} nm")
print(f"frequency = {freq / 1e12:.2f} THz")
print(f"exchange gap = {gap_eV * 1e3:.1f} meV")
print(f"relative permittivity = {eps:.0f}")
print(f"Dirac velocity = {velocity:.1e} m/s")
print(f"temperature = {temperature:.2f} K")
print(f"probe field = {field / 100:.1f} V/cm")
print(f"residual sigma_xx = {residual:.3f} e^2/h")
print(f"Hall shortfall = {shortfall:.3f} e^2/h")
print(f"substrate index = {n_sub:.1f}")
print("-- example results --")
print(f"vacuum wavelength = {c / freq * 1e6:.1f} micrometre")
print(f"photon energy = {photon_eV * 1e3:.3f} meV")
print(f"photon energy / gap = {ratio:.4f}")
print(f"k d = {kd:.3e}")
print(f"dielectric parameter delta = {delta:.3e}")
print(f"static Hall response per surface = {static:.6f} e^2/h")
print(f"two-surface Hall response at frequency = {hall:.6f} e^2/h")
print(f"two-surface Im sigma_xx = {reactive:.5f} e^2/h")
print(f"angle change, finite frequency = {change_f * 1e6:.1f} ppm")
print(f"angle change, dielectric = {change_d * 1e6:.2f} ppm")
print(f"ellipticity, dielectric = {ell_d * 1e6:.2f} microrad")
print(f"angle change, residual sigma_xx = {change_l * 1e6:.1f} ppm")
print(f"angle change, Hall shortfall = {change_h * 1e6:.1f} ppm")
print(f"angle with these film effects = {axis_all * 1e3:.5f} mrad")
print(f"ellipticity with them = {ell_all * 1e6:.2f} microrad")
print(f"angle inside thick substrate = {theta_sub * 1e3:.5f} mrad")
print(f"half gap / thermal energy = {thermal:.0f}")
print(f"squared ratio of eFv/omega to half gap = {drive * 1e6:.1f} ppm")
print("tests ok")
```

Output:

```
vacuum impedance Z0 = 376.7303 ohm
e^2/h = 38.7405 microsiemens
Z0 e^2/h = 0.01459471 (dimensionless)
alpha = 0.007297353 (dimensionless)
Faraday angle arctan(alpha) = 7.29722 mrad
Faraday angle = 0.41810 degree
alpha - arctan(alpha) = 129.5 nrad
finite-slab Faraday angle = 7.29722 mrad
transmitted power fraction T = 0.99994675
reflected power fraction R = 5.3249e-05
50 quanta: 50 alpha = 364.87 mrad
50 quanta: angle = 349.86 mrad
-- example inputs (rough model values) --
thickness = 8.0 nm
frequency = 0.50 THz
exchange gap = 30.0 meV
relative permittivity = 100
Dirac velocity = 4.0e+05 m/s
temperature = 0.10 K
probe field = 10.0 V/cm
residual sigma_xx = 0.010 e^2/h
Hall shortfall = 0.010 e^2/h
substrate index = 3.5
-- example results --
vacuum wavelength = 599.6 micrometre
photon energy = 2.068 meV
photon energy / gap = 0.0689
k d = 8.383e-05
dielectric parameter delta = 4.150e-03
static Hall response per surface = 0.500000 e^2/h
two-surface Hall response at frequency = 1.001588 e^2/h
two-surface Im sigma_xx = -0.04604 e^2/h
angle change, finite frequency = 1588.2 ppm
angle change, dielectric = -17.57 ppm
ellipticity, dielectric = 30.28 microrad
angle change, residual sigma_xx = -73.0 ppm
angle change, Hall shortfall = -9999.7 ppm
angle with these film effects = 7.23517 mrad
ellipticity with them = 32.45 microrad
angle inside thick substrate = 3.24326 mrad
half gap / thermal energy = 1741
squared ratio of eFv/omega to half gap = 72.1 ppm
tests ok
```
